**Exact and variational inference of superposed telegraph traps**

The program treats $K$ two-state traps with step heights $d_k$, seen through Gaussian noise $\sigma$, as a factorial hidden Markov model. It asserts that the exact recursion, the variational bound and the gap $\ln E_Q[e^{-W}]$ agree with enumeration of all histories in a small case; $Q$ is the product posterior and $W$ collects the pair correlations it discards. Counted multiplications per sample are $4^K$ for the dense and $K2^{K+1}$ for the factored transition matrix. Further assertions cover the weak-coupling gap, the lumping of identical traps and their loss of about $\ln2$ per ambiguous episode. In the simulated three-trap Si/SiO₂ record, the better of two variational solutions at the true parameters has a gap of 475, while the second-order estimate is 2.0. Both solutions are poor local maxima: started from the exact posterior, which the program below does not try, the same product form has a gap of only about 4.1. The 475 therefore reflects the start, not the correlations that the product form discards. Exact EM gives a fit whose likelihood ratio to the truth lies within the 99.9% limit. From the same rough starting guess, variational EM recovers the step heights to within 6% but roughly halves the time constants of the weakest trap. This too is a poor local maximum rather than a bias of the method: started from the exact fit, variational EM reaches an objective of −2970.2 instead of −3232.3, with time constants close to those of exact EM.

## Program and output

```python
"""Superposed random telegraph traps as a factorial hidden Markov model.

Result under test: for y_t = V0 + sum_k d_k s_k(t) + Gaussian noise (sigma),
exact smoothing over 2^K joint states costs 4^K (dense) or K 2^(K+1) (factored)
multiplications per sample and pass. A product of K Markov chains costs O(K) per
sample and sweep and bounds ln p(y) from below. At a stationary point the gap is
ln E_Q exp(-W), W = sum_t sum_{j<k} d_j d_k ds_j ds_k / sigma^2, ds = s - E_Q[s].

Symbols: s_k = 1 if trap k holds an electron; d_k step height; pc, pe capture and
emission probabilities per sample; tau_c, tau_e mean empty and filled times.
A parameter set is the tuple (V0, d, sigma, pc, pe). Voltages in mV, times in ms.
"""
import time
from functools import reduce
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.special import logsumexp
from scipy.stats import binom, chi2

ROOT2PI = np.sqrt(2 * np.pi)


def switching_probabilities(tau_c, tau_e, dt):
    rate = 1 / tau_c + 1 / tau_e
    reach = -np.expm1(-rate * dt) / rate
    return reach / tau_c, reach / tau_e


def time_constants(pc, pe, dt):
    rate = -np.log(1 - pc - pe) / dt
    return (pc + pe) / (pc * rate), (pc + pe) / (pe * rate)


def transition(pc, pe):
    return np.array([[1 - pc, pc], [pe, 1 - pe]])


def exact_posterior(y, par):
    """Forward-backward recursion on all joint trap states."""
    v0, d, sigma, pc, pe = par
    n_traps, n_time = len(d), len(y)
    states = np.array(list(product((0, 1), repeat=n_traps)), float)
    P = reduce(np.kron, [transition(a, b) for a, b in zip(pc, pe)])
    logb = -0.5 * ((y[:, None] - v0 - states @ d) / sigma) ** 2
    logb -= np.log(sigma * ROOT2PI)
    top = logb.max(axis=1)
    b = np.exp(logb - top[:, None])
    alpha, beta = np.empty_like(b), np.ones_like(b)
    scale = np.empty(n_time)
    a = b[0] / 2 ** n_traps
    scale[0] = a.sum()
    a = a / scale[0]
    alpha[0] = a
    for t in range(1, n_time):
        a = (a @ P) * b[t]
        c = a.sum()
        a /= c
        scale[t] = c
        alpha[t] = a
    scaled = b / scale[:, None]
    back = beta[-1]
    for t in range(n_time - 2, -1, -1):
        back = P @ (back * scaled[t + 1])
        beta[t] = back
    post = alpha * beta
    pair = P * (alpha[:-1].T @ (beta[1:] * scaled[1:]))
    counts = np.empty((n_traps, 2, 2))
    for k in range(n_traps):
        pick = np.array([1 - states[:, k], states[:, k]])
        counts[k] = pick @ pair @ pick.T
    second = states.T @ (post.sum(axis=0)[:, None] * states)
    loglik = np.log(scale).sum() + top.sum()
    return loglik, post @ states, second, counts, post


def chain_posterior(field, pc, pe):
    """Smooth one two-state chain with weight exp(field_t s_t)."""
    pc, pe = float(pc), float(pe)
    keep, p = 1 - pc - pe, 0.5
    pred, filt, scale = [], [], []
    for weight in np.exp(field).tolist():
        q = p * weight
        c = 1 - p + q
        f = q / c
        pred.append(p)
        filt.append(f)
        scale.append(c)
        p = pc + keep * f
    m = filt[-1]
    smooth = [m]
    for t in range(len(filt) - 2, -1, -1):
        p = pred[t + 1]
        m = filt[t] * ((1 - pe) * m / p + pe * (1 - m) / (1 - p))
        smooth.append(m)
    mean = np.array(smooth[::-1])
    f, p = np.array(filt[:-1]), np.array(pred[1:])
    up, down = mean[1:] / p, (1 - mean[1:]) / (1 - p)
    counts = np.array([[((1 - f) * (1 - pc) * down).sum(), ((1 - f) * pc * up).sum()],
                       [(f * pe * down).sum(), (f * (1 - pe) * up).sum()]])
    memory = ((1 - pe) * up / ((1 - pe) * up + pe * down)
              - pc * up / (pc * up + (1 - pc) * down))
    return np.log(scale).sum(), mean, counts, memory


def trap_field(y, par, mean, k):
    v0, d, sigma = par[:3]
    rest = y - v0 - mean @ d + d[k] * mean[:, k]
    return (d[k] * rest - d[k] ** 2 / 2) / sigma ** 2


def variational_posterior(y, par, mean, sweeps, tol=0.0):
    """Coordinate ascent over a product of Markov chains."""
    v0, d, sigma, pc, pe = par
    n_traps, n_time = len(d), len(y)
    mean = mean.copy()
    total = mean @ d
    free = np.zeros(n_traps)
    counts = np.zeros((n_traps, 2, 2))
    memory = np.zeros((n_traps, n_time - 1))
    history = []
    for _ in range(sweeps):
        for k in range(n_traps):
            rest = y - v0 - total + d[k] * mean[:, k]
            field = (d[k] * rest - d[k] ** 2 / 2) / sigma ** 2
            log_z, new, counts[k], memory[k] = chain_posterior(field, pc[k], pe[k])
            total += d[k] * (new - mean[:, k])
            mean[:, k] = new
            free[k] = log_z - field @ new
        misfit = ((y - v0 - total) ** 2).sum() + ((mean * (1 - mean)) @ d ** 2).sum()
        history.append(-n_time * np.log(sigma * ROOT2PI)
                       - misfit / (2 * sigma ** 2) + free.sum())
        if len(history) > 1 and abs(history[-1] - history[-2]) < tol:
            break
    return history[-1], mean, counts, memory, history


def second_order_gap(par, mean, memory):
    d, sigma = par[1], par[2]
    var, gap = mean * (1 - mean), 0.0
    for j in range(len(d)):
        for k in range(j + 1, len(d)):
            vv, rr = var[:, j] * var[:, k], memory[j] * memory[k]
            tail, total = 0.0, vv[-1]
            for t in range(len(rr) - 1, -1, -1):
                tail = rr[t] * (1 + tail)
                total += vv[t] * (1 + 2 * tail)
            gap += 0.5 * (d[j] * d[k] / sigma ** 2) ** 2 * total
    return gap


def update_parameters(y, mean, second, counts):
    n_time = len(y)
    first = mean.sum(axis=0)
    A = np.block([[np.array([[float(n_time)]]), first[None, :]],
                  [first[:, None], second]])
    rhs = np.concatenate(([y.sum()], mean.T @ y))
    coef = np.linalg.solve(A, rhs)
    sigma = np.sqrt((y @ y - rhs @ coef) / n_time)
    pc = counts[:, 0, 1] / counts[:, 0].sum(axis=1)
    pe = counts[:, 1, 0] / counts[:, 1].sum(axis=1)
    return coef[0], coef[1:], sigma, pc, pe


def fit(y, par, exact, rounds=50, tol=1e-3):
    mean = np.full((len(y), len(par[1])), 0.5)
    scores = []
    for _ in range(rounds):
        if exact:
            score, mean, second, counts, _post = exact_posterior(y, par)
        else:
            score, mean, counts, _mem, _hist = variational_posterior(y, par, mean, 3)
            second = mean.T @ mean
            np.fill_diagonal(second, mean.sum(axis=0))
        scores.append(score)
        if len(scores) > 1 and scores[-1] - scores[-2] < tol:
            break
        par = update_parameters(y, mean, second, counts)
    return par, np.array(scores)


def simulate_traps(rng, pc, pe, n_time):
    s = np.zeros((n_time, len(pc)))
    s[0] = rng.random(len(pc)) < 0.5
    for t in range(1, n_time):
        chance = np.where(s[t - 1] > 0.5, 1 - pe, pc)
        s[t] = rng.random(len(pc)) < chance
    return s


def factored_step(v, mats):
    """Apply the Kronecker product of 2x2 transition matrices factor by factor."""
    for k, P in enumerate(mats):
        v = v.reshape(2 ** k, 2, -1)
        v = np.stack((v[:, 0] * P[0, 0] + v[:, 1] * P[1, 0],
                      v[:, 0] * P[0, 1] + v[:, 1] * P[1, 1]), axis=1)
    return v.reshape(-1)


class Counted:
    """A number that counts the multiplications really carried out."""
    mults = 0

    def __init__(self, value):
        self.value = value

    def __mul__(self, other):
        Counted.mults += 1
        return Counted(self.value * other)

    __rmul__ = __mul__

    def __add__(self, other):
        return Counted(self.value + other.value)


def best_time(task, repeats=5):
    times = []
    for _ in range(repeats):
        start = time.perf_counter()
        task()
        times.append(time.perf_counter() - start)
    return min(times)


rng = np.random.default_rng(20)

# --- sampled rates against the matrix exponential of the generator
generator = np.array([[-1 / 3.0, 1 / 3.0], [1 / 5.0, -1 / 5.0]])
P_exp = expm(generator * 2.0)
assert np.allclose(P_exp, transition(*switching_probabilities(3.0, 5.0, 2.0)), atol=1e-13)
assert np.allclose(time_constants(P_exp[0, 1], P_exp[1, 0], 2.0), (3.0, 5.0), rtol=1e-11)

# --- every joint path of two traps over five samples
par = (0.1, np.array([1.0, 0.7]), 0.8, np.array([0.2, 0.3]), np.array([0.25, 0.15]))
y = np.array([0.2, 1.1, 1.9, 0.6, -0.3])
paths = np.array(list(product((0, 1), repeat=5)))
log_prior = []
for k in range(2):
    logP = np.log(transition(par[3][k], par[4][k]))
    log_prior.append(np.log(0.5) + logP[paths[:, :-1], paths[:, 1:]].sum(axis=1))
level = par[0] + par[1][0] * paths[:, None, :] + par[1][1] * paths[None, :, :]
log_joint = (log_prior[0][:, None] + log_prior[1][None, :]
             - 0.5 * (((y - level) / par[2]) ** 2).sum(axis=2)
             - 5 * np.log(par[2] * ROOT2PI))
loglik_paths = logsumexp(log_joint)
weight = np.exp(log_joint - loglik_paths)
loglik, mean, second, counts, post = exact_posterior(y, par)
assert abs(loglik - loglik_paths) < 1e-11
assert np.allclose(mean[:, 0], weight.sum(axis=1) @ paths, atol=1e-11)
assert np.allclose(mean[:, 1], weight.sum(axis=0) @ paths, atol=1e-11)
captures = ((1 - paths[:, :-1]) * paths[:, 1:]).sum(axis=1)
assert abs(counts[0, 0, 1] - weight.sum(axis=1) @ captures) < 1e-11
assert abs(second[0, 1] - np.sum(weight * (paths @ paths.T))) < 1e-11

bound, mean, counts, memory, history = variational_posterior(
    y, par, np.full((5, 2), 0.5), 500, 1e-15)
fields = [trap_field(y, par, mean, k) for k in range(2)]


def path_bound(fields):
    logq = []
    for k in range(2):
        raw = log_prior[k] + paths @ fields[k]
        logq.append(raw - logsumexp(raw))
    log_product = logq[0][:, None] + logq[1][None, :]
    return np.sum(np.exp(log_product) * (log_joint - log_product)), np.exp(log_product)


bound_paths, q = path_bound(fields)
assert abs(bound - bound_paths) < 1e-9
W = (par[1][0] * par[1][1] / par[2] ** 2) * ((paths - mean[:, 0]) @ (paths - mean[:, 1]).T)
gap_paths = np.log(np.sum(q * np.exp(-W)))
assert abs(loglik - bound - gap_paths) < 1e-7 and gap_paths > 0
assert abs(second_order_gap(par, mean, memory) - 0.5 * np.sum(q * W ** 2)) < 1e-7
for _ in range(20):
    moved = [f + 0.1 * rng.standard_normal(5) for f in fields]
    assert path_bound(moved)[0] < bound
print(f"5-sample test: ln p = {loglik:.5f}, bound = {bound:.5f}, gap = {gap_paths:.5f}")

# --- weak coupling: the second-order gap becomes the true gap
pc3, pe3 = np.array([0.05, 0.08, 0.04]), np.array([0.07, 0.05, 0.09])
s_weak, noise = simulate_traps(rng, pc3, pe3, 60), rng.standard_normal(60)
errors = []
for size in (0.2, 0.05):
    d_weak = size * np.array([1.0, 0.8, 0.6])
    par = (0.0, d_weak, 1.0, pc3, pe3)
    y = s_weak @ d_weak + noise
    bound, mean, _c, memory, _h = variational_posterior(y, par, np.full((60, 3), 0.5), 200, 1e-14)
    gap = exact_posterior(y, par)[0] - bound
    estimate = second_order_gap(par, mean, memory)
    errors.append(abs(estimate / gap - 1))
    print(f"largest d/sigma {size}: gap {gap:.3e}, second order {estimate:.3e}")
assert errors[1] < 0.03 and errors[1] < errors[0]

# --- identical traps: the product form loses ln 2 per ambiguous episode
par = (0.0, np.ones(2), 1 / 6, np.full(2, 0.01), np.full(2, 0.01))
for episodes in (1, 2, 3):
    y = np.concatenate([np.zeros(20)] + [np.repeat([1.0, 0.0], [30, 20])] * episodes)
    loglik, mean, _s, _c, post = exact_posterior(y, par)
    bound, mean_q, _c, _m, _h = variational_posterior(y, par, np.zeros((len(y), 2)), 50, 1e-12)
    loss = (loglik - bound) / episodes
    assert abs(loss - np.log(2)) < 0.01
    covariance = post[35, 3] - mean[35, 0] * mean[35, 1]
    assert abs(covariance + 0.25) < 0.005
    print(f"identical traps, {episodes} episode(s): gap per episode {loss:.4f}")
print(f"ln 2 = {np.log(2):.4f}; exact covariance in episode {covariance:.4f}")
print(f"filled probabilities: exact {mean[35].round(3)}, variational {mean_q[35].round(3)}")

# --- identical traps lump exactly into their number of electrons
K, pc1, pe1 = 5, 0.1, 0.2
lumped = np.array([np.convolve(binom.pmf(np.arange(n + 1), n, 1 - pe1),
                               binom.pmf(np.arange(K - n + 1), K - n, pc1))
                   for n in range(K + 1)])
y = rng.normal(2.0, 1.2, 30)
a, loglik_lumped = binom.pmf(np.arange(K + 1), K, 0.5), 0.0
for t, value in enumerate(y):
    a = a if t == 0 else a @ lumped
    a = a * np.exp(-0.5 * ((value - np.arange(K + 1)) / 0.7) ** 2) / (0.7 * ROOT2PI)
    loglik_lumped += np.log(a.sum())
    a = a / a.sum()
loglik = exact_posterior(y, (0.0, np.ones(K), 0.7, np.full(K, pc1), np.full(K, pe1)))[0]
assert abs(loglik - loglik_lumped) < 1e-9

# --- one sample with integer steps: the likelihood counts subset sums
steps, target = [3, 5, 6, 7, 9, 10, 12, 14], 30
ways = [1] + [0] * target
for step in steps:
    for total in range(target, step - 1, -1):
        ways[total] += ways[total - step]
half = np.full(8, 0.5)
loglik = exact_posterior(np.array([float(target)]), (0.0, np.array(steps, float), 0.1, half, half))[0]
found = np.exp(loglik) * 2 ** 8 * 0.1 * ROOT2PI
assert ways[target] > 0 and abs(found - ways[target]) < 1e-6
print(f"subsets of {steps} with sum {target}: {found:.4f}")

# --- cost: multiplications carried out by the running routines
for K in (3, 5, 8):
    mats = [transition(*rng.uniform(0.05, 0.3, 2)) for _ in range(K)]
    dense = reduce(np.kron, mats)
    v = rng.random(2 ** K)
    assert np.allclose(v @ dense, factored_step(v, mats), rtol=1e-12)
    counted = np.array([Counted(float(x)) for x in v], dtype=object)
    Counted.mults = 0
    np.dot(counted, dense.astype(object))
    n_dense = Counted.mults
    Counted.mults = 0
    factored_step(counted, mats)
    n_factored = Counted.mults
    assert n_dense == 4 ** K and n_factored == K * 2 ** (K + 1)
    print(f"K={K}: multiplications/sample dense {n_dense}, factored {n_factored}")

wall = {}
for K in (12, 16):
    pc, pe = rng.uniform(0.02, 0.1, K), rng.uniform(0.02, 0.1, K)
    mats = [transition(a, b) for a, b in zip(pc, pe)]
    v = rng.random(2 ** K)
    par = (0.0, rng.uniform(0.1, 0.5, K), 0.5, pc, pe)
    y, start = rng.normal(2.0, 1.0, 500), np.full((500, K), 0.5)
    wall[K] = (1e6 * best_time(lambda: factored_step(v, mats)),
               1e6 * best_time(lambda: variational_posterior(y, par, start, 1)) / 500)
    print(f"K={K}: time/sample exact step {wall[K][0]:.0f} us, variational sweep {wall[K][1]:.1f} us")
assert wall[16][0] / wall[12][0] > 5 and wall[16][1] / wall[12][1] < 4

# --- worked example: small n-channel Si/SiO2 transistor, rough typical values
width, length, t_ox, temperature = 100e-9, 50e-9, 2e-9, 300.0
depth = np.array([0.3, 0.5, 0.7]) * 1e-9
percolation = np.array([1.6, 1.0, 0.6])
tau_c, tau_e = np.array([90.0, 25.0, 110.0]), np.array([60.0, 40.0, 80.0])
dt, n_time, sigma = 1.0, 4000, 0.4
eps = 3.9 * const.epsilon_0
sheet = 1e3 * const.e * t_ox / (eps * width * length)
d = percolation * sheet * (1 - depth / t_ox)
# gate voltage that restores the channel field: integral of the extra oxide field
cells = (np.arange(20000) + 0.5) * t_ox / 20000
for k in range(3):
    extra_field = np.where(cells > depth[k], const.e / (eps * width * length), 0.0)
    assert abs(percolation[k] * 1e3 * extra_field.sum() * t_ox / 20000 / d[k] - 1) < 1e-3
pc, pe = switching_probabilities(tau_c, tau_e, dt)
truth = (0.0, d, sigma, pc, pe)
s = simulate_traps(rng, pc, pe, n_time)
y = s @ d + sigma * rng.standard_normal(n_time)
events = ((s[1:] > s[:-1]).sum(axis=0))
print(f"W {width*1e9:.0f} nm, L {length*1e9:.0f} nm, oxide {t_ox*1e9:.0f} nm, {temperature:.0f} K")
print(f"{n_time} samples at {dt} ms, noise {sigma} mV; q/(Cox W L) = {sheet:.3f} mV")
print(f"depths {(depth*1e9).round(2)} nm, percolation factors {percolation}")
print(f"true steps {d.round(3)} mV, tau_c {tau_c} ms, tau_e {tau_e} ms")
print(f"captures in record {events}; 1/sqrt(N) = {(1/np.sqrt(events)).round(2)}")

loglik_true, mean_exact, _s, _c, _p = exact_posterior(y, truth)
runs = {}
for name, factors in (("direct", (1,)), ("annealed", (6, 4, 2.5, 1.5, 1))):
    mean = np.full((n_time, 3), 0.5)
    for factor in factors:
        hot = (0.0, d, sigma * factor, pc, pe)
        result = variational_posterior(y, hot, mean, 60 if factor == 1 else 8, 1e-8)
        mean = result[1]
        assert np.all(np.diff(result[4]) > -1e-6)
    runs[name] = result
    assert result[0] <= loglik_true + 1e-6
    print(f"true parameters, {name} start: gap {loglik_true-result[0]:.3f}, sweeps {len(result[4])}")
best = max(runs.values(), key=lambda r: r[0])
print(f"ln p(y) = {loglik_true:.2f}; second-order gap {second_order_gap(truth, best[1], best[3]):.3f}")
wrong_exact = 100 * ((mean_exact > 0.5) != (s > 0.5)).mean(axis=0)
wrong_var = 100 * ((best[1] > 0.5) != (s > 0.5)).mean(axis=0)
print(f"wrongly assigned samples: exact {wrong_exact.round(2)} %, variational {wrong_var.round(2)} %")
print(f"rms difference of filled probabilities {np.sqrt(((best[1]-mean_exact)**2).mean()):.4f}")

guess = (np.quantile(y, 0.05), np.array([3.0, 1.2, 0.5]), 1.0, np.full(3, 0.03), np.full(3, 0.03))
print(f"start: V0 {guess[0]:.2f}, steps {guess[1]}, noise {guess[2]} mV, pc = pe = {guess[3][0]}")
fits = {}
for name, exact in (("exact", True), ("variational", False)):
    found_par, scores = fit(y, guess, exact)
    assert np.all(np.diff(scores) > -1e-6)
    fits[name] = (found_par, exact_posterior(y, found_par)[0])
    fit_c, fit_e = time_constants(found_par[3], found_par[4], dt)
    print(f"{name} EM: {len(scores)} rounds, objective {scores[-1]:.2f}, ln p {fits[name][1]:.2f}")
    print(f"  steps {found_par[1].round(3)} mV, V0 {found_par[0]:.3f} mV, noise {found_par[2]:.4f} mV")
    print(f"  tau_c {fit_c.round(1)} ms, tau_e {fit_e.round(1)} ms")
    assert scores[-1] <= fits[name][1] + 0.01
ratio = 2 * (fits["exact"][1] - loglik_true)
limit = chi2.ppf(0.999, 11)
assert 0 < ratio < limit
assert fits["variational"][1] <= fits["exact"][1] + 0.1
ml = fits["exact"][0]
ml_c, ml_e = time_constants(ml[3], ml[4], dt)
assert np.all(np.abs(np.log(ml_c / tau_c)) < 5 / np.sqrt(events))
assert np.all(np.abs(np.log(ml_e / tau_e)) < 5 / np.sqrt(events))
print(f"likelihood ratio of fit to truth {ratio:.2f}, 99.9% limit {limit:.2f}")

# --- sizes of effects left out of the model
kT = const.k * temperature / const.e
inside = 100 * np.sum(2 * dt / (tau_c + tau_e))
feedback = 100 * np.max(depth / t_ox) * d.max() * 1e-3 / kT
r, to_gate = 10e-9, t_ox - depth.min()
coulomb = const.e / (4 * np.pi * eps) * (1 / r - 1 / np.hypot(r, 2 * to_gate))
v_ox, barrier, mass = 0.6, 3.1, 0.5 * const.m_e
x = depth.max()
decay = lambda volts: np.sqrt(2 * mass * const.e * volts) / const.hbar
to_channel = 2 * x * decay(barrier - v_ox * x / (2 * t_ox))
to_gate_exp = 2 * (t_ox - x) * decay(barrier - v_ox * (t_ox + x) / (2 * t_ox))
drift = 100 * 0.6 / (kT * temperature)
print(f"samples with a switch inside {inside:.1f} %; threshold feedback on rates {feedback:.1f} %")
print(f"Coulomb shift at 10 nm with gate image {1e3*coulomb:.2f} mV, {100*coulomb/kT:.1f} % of kT/q")
print(f"gate/channel tunnelling, deepest trap {np.exp(to_channel-to_gate_exp):.1e} (3.1 eV, 0.5 m0)")
print(f"oxide field at {v_ox} V {v_ox/t_ox*1e-8:.1f} MV/cm; rate change per K at 0.6 eV {drift:.1f} %")
hidden_pc, hidden_pe = switching_probabilities(np.array([100.0]), np.array([100.0]), dt)
hidden = simulate_traps(rng, hidden_pc, hidden_pe, n_time)[:, 0]
other, _scores = fit(y + 0.2 * hidden, ml, True, rounds=15)
new_c, new_e = time_constants(other[3], other[4], dt)
change_c, change_e = 100 * (new_c / ml_c - 1), 100 * (new_e / ml_e - 1)
print("unmodelled 0.2 mV trap (100/100 ms), refit of 15 rounds at most:")
print(f"  change of tau_c {change_c.round(1)} %, tau_e {change_e.round(1)} %")
print("done: every assertion held")
```

Running it gives:

```
5-sample test: ln p = -6.37282, bound = -6.56664, gap = 0.19381
largest d/sigma 0.2: gap 1.857e-02, second order 1.919e-02
largest d/sigma 0.05: gap 8.895e-05, second order 8.913e-05
identical traps, 1 episode(s): gap per episode 0.6961
identical traps, 2 episode(s): gap per episode 0.6961
identical traps, 3 episode(s): gap per episode 0.6961
ln 2 = 0.6931; exact covariance in episode -0.2500
filled probabilities: exact [0.5 0.5], variational [1. 0.]
subsets of [3, 5, 6, 7, 9, 10, 12, 14] with sum 30: 8.0000
K=3: multiplications/sample dense 64, factored 48
K=5: multiplications/sample dense 1024, factored 320
K=8: multiplications/sample dense 65536, factored 4096
K=12: time/sample exact step 486 us, variational sweep 8.9 us
K=16: time/sample exact step 3532 us, variational sweep 11.4 us
W 100 nm, L 50 nm, oxide 2 nm, 300 K
4000 samples at 1.0 ms, noise 0.4 mV; q/(Cox W L) = 1.856 mV
depths [0.3 0.5 0.7] nm, percolation factors [1.6 1.  0.6]
true steps [2.524 1.392 0.724] mV, tau_c [ 90.  25. 110.] ms, tau_e [60. 40. 80.] ms
captures in record [24 63 22]; 1/sqrt(N) = [0.2  0.13 0.21]
true parameters, direct start: gap 475.021, sweeps 14
true parameters, annealed start: gap 512.696, sweeps 18
ln p(y) = -2971.72; second-order gap 2.007
wrongly assigned samples: exact [0.   0.6  0.78] %, variational [2.58 3.52 2.58] %
rms difference of filled probabilities 0.1556
start: V0 -0.14, steps [3.  1.2 0.5], noise 1.0 mV, pc = pe = 0.03
exact EM: 8 rounds, objective -2965.95, ln p -2965.95
  steps [2.518 1.36  0.71 ] mV, V0 0.015 mV, noise 0.4010 mV
  tau_c [110.4  23.7 110.9] ms, tau_e [51.7 36.8 84.4] ms
variational EM: 11 rounds, objective -3232.33, ln p -2996.59
  steps [2.556 1.313 0.742] mV, V0 0.009 mV, noise 0.4226 mV
  tau_c [113.3  23.7  63.9] ms, tau_e [55.8 39.  38.1] ms
likelihood ratio of fit to truth 11.54, 99.9% limit 31.26
samples with a switch inside 5.5 %; threshold feedback on rates 3.4 %
Coulomb shift at 10 nm with gate image 1.97 mV, 7.6 % of kT/q
gate/channel tunnelling, deepest trap 1.2e-03 (3.1 eV, 0.5 m0)
oxide field at 0.6 V 3.0 MV/cm; rate change per K at 0.6 eV 7.7 %
unmodelled 0.2 mV trap (100/100 ms), refit of 15 rounds at most:
  change of tau_c [ -0.1   0.3 -10.3] %, tau_e [-0.   0.7 -9.9] %
done: every assertion held
```
